# First Switching Event of Two Unequal Threshold Switches in Series: a program that tests the result

```python
"""Two threshold switches in series, ohmic while off.
Result under test: the first switching event occurs at the source voltage
    V_first = (R1 + R2) * min(Vth1/R1, Vth2/R2),
which is 1.5 V for Vth1 = Vth2 = 1 V and R1 = 2 R2.
R1, R2: off-resistances; Vth1, Vth2: thresholds; C1, C2: capacitances
across the switches; V1, V2: voltages across the switches.
Also tested: effects of ramp rate and of nonlinear (sinh) conduction,
and the voltage on switch 2 after switch 1 has turned on.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

VTH = 1.0
R1, R2, R_ON = 100e6, 50e6, 10e3
C1 = C2 = 1e-15
T0 = 300.0
THICKNESS, TRAP_SPACING = 20e-9, 5e-9


def ohmic(resistance):
    return lambda v: v / resistance


def sinh_law(resistance, v_scale):
    return lambda v: v_scale / resistance * np.sinh(v / v_scale)


def voltage_on_first(v_total, current1, current2):
    """Solve equality of the two currents for the voltage on switch 1."""
    return brentq(lambda v: current1(v) - current2(v_total - v),
                  0.0, v_total, xtol=1e-14, rtol=1e-13)


def first_event(current1, current2, vth1=VTH, vth2=VTH):
    """Source voltage at which either switch first reaches threshold."""
    def excess(v_total):
        v1 = voltage_on_first(v_total, current1, current2)
        return max(v1 / vth1, (v_total - v1) / vth2) - 1.0
    return brentq(excess, 1e-6, 1.001 * (vth1 + vth2), xtol=1e-13)


# Static divider: numerical current continuity against the formula
v_first = first_event(ohmic(R1), ohmic(R2))
v1_event = voltage_on_first(v_first, ohmic(R1), ohmic(R2))
v2_event = v_first - v1_event
assert abs(v_first - 1.5) < 1e-9
assert v1_event > v2_event
assert abs(first_event(ohmic(R2), ohmic(R1)) - 1.5) < 1e-9
v_equal = first_event(ohmic(R2), ohmic(R2))
assert abs(v_equal - 2.0) < 1e-9
rng = np.random.default_rng(4)
for _ in range(40):
    ra, rb = 10 ** rng.uniform(6, 8, 2)
    va, vb = rng.uniform(0.5, 2.0, 2)
    found = first_event(ohmic(ra), ohmic(rb), va, vb)
    formula = (ra + rb) * min(va / ra, vb / rb)
    assert abs(found / formula - 1) < 1e-8
    assert found <= va + vb + 1e-8

# Voltage on switch 2 once switch 1 is on, source held at first event
v2_after = v_first - voltage_on_first(v_first, ohmic(R_ON), ohmic(R2))
assert v2_after > VTH
for fraction, fires in ((0.49, True), (0.51, False)):
    v1_on = voltage_on_first(v_first, ohmic(fraction * R2), ohmic(R2))
    assert (v_first - v1_on > VTH) == fires


def event_time(r1, source0, ramp, v1_start, watched, t_end):
    """Integrate the middle-node equation until watched(V1, V2) is zero."""
    def slope(t, y):
        v2 = source0 + ramp * t - y[0]
        return [(v2 / R2 + C2 * ramp - y[0] / r1) / (C1 + C2)]

    def event(t, y):
        return watched(y[0], source0 + ramp * t - y[0])
    event.terminal = True
    run = solve_ivp(slope, (0, t_end), [v1_start], events=event,
                    rtol=1e-9, atol=1e-11)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


# Ramp-rate effect: circuit integration against the closed solution
tau = (C1 + C2) * R1 * R2 / (R1 + R2)
alpha, beta = R1 / (R1 + R2), C2 / (C1 + C2)
ramp_results = {}
for ramp in (1e6, 1e7, 1e8, 1e10):
    t_fire = event_time(R1, 0.0, ramp, 0.0,
                        lambda v1, v2: max(v1, v2) - VTH, 2.1 / ramp)

    def closed_excess(t):
        lag = ramp * tau * (alpha - beta) * (1 - np.exp(-t / tau))
        return alpha * ramp * t - lag - VTH
    t_closed = brentq(closed_excess, 0, 2.1 / ramp, xtol=1e-20)
    assert abs(ramp * (t_fire - t_closed)) < 1e-6
    ramp_results[ramp] = ramp * t_fire
slow_estimate = 1.5 + 1e6 * tau / 4
assert abs(ramp_results[1e6] - slow_estimate) < 1e-5
assert abs(ramp_results[1e10] - 2.0) < 0.002

# Charging of the middle node after switch 1 fires, then its recovery
t_charge = event_time(R_ON, v_first, 0.0, v1_event,
                      lambda v1, v2: v2 - VTH, 5 * R_ON * (C1 + C2))
t_above = event_time(R1, v_first, 0.0, v_first - v2_after,
                     lambda v1, v2: v2 - VTH, 5 * tau)
assert abs(t_charge / (R_ON * (C1 + C2) * np.log(2)) - 1) < 2e-3
assert abs(t_above / (tau * np.log(2)) - 1) < 2e-3

# Nonlinear conduction with the same low-voltage resistance ratio
v_scale = 2 * k * T0 * THICKNESS / (e * TRAP_SPACING)


def sinh_formula(scale):
    return VTH + scale * np.arcsinh(0.5 * np.sinh(VTH / scale))


v_sinh = first_event(sinh_law(R1, v_scale), sinh_law(R2, v_scale))
for scale in (0.05, v_scale, 1.0, 100.0):
    found = first_event(sinh_law(R1, scale), sinh_law(R2, scale))
    assert abs(found - sinh_formula(scale)) < 1e-7
    assert 1.5 < found < 2.0
assert abs(sinh_formula(100.0) - 1.5) < 1e-4
assert sinh_formula(0.05) > 1.95
chord_ratio = VTH / (v_sinh - VTH)

# Threshold scatter of switch 1
scatter = 0.05
v_low = first_event(ohmic(R1), ohmic(R2), VTH * (1 - scatter), VTH)
v_high = first_event(ohmic(R1), ohmic(R2), VTH * (1 + scatter), VTH)

# Self-heating with thermally activated off-resistances
activation_eV, thermal_resistance = 0.3, 1e7


def hot_resistance(cold, temperature):
    exponent = activation_eV * e / k * (1 / temperature - 1 / T0)
    return cold * np.exp(exponent)


hot1, hot2 = R1, R2
for _ in range(50):
    current = VTH / hot1
    rise1 = thermal_resistance * current * VTH
    rise2 = thermal_resistance * current**2 * hot2
    hot1 = hot_resistance(R1, T0 + rise1)
    hot2 = hot_resistance(R2, T0 + rise2)
v_heated = VTH * (1 + hot2 / hot1)
assert abs(v_heated - v_first) < 0.01

print(f"Threshold of each switch: {VTH:.2f} V")
print(f"Off-resistance, switch 1: {R1/1e6:.0f} Mohm")
print(f"Off-resistance, switch 2: {R2/1e6:.0f} Mohm")
print(f"On-resistance: {R_ON/1e3:.0f} kohm")
print(f"Film thickness: {THICKNESS*1e9:.0f} nm")
print(f"Field at threshold: {VTH/THICKNESS/1e8:.2f} MV/cm")
print(f"Threshold current, switch 1: {VTH/R1*1e9:.1f} nA")
print(f"Threshold current, switch 2: {VTH/R2*1e9:.1f} nA")
print(f"First event, source voltage: {v_first:.4f} V")
print(f"Voltage on switch 1 at event: {v1_event:.4f} V")
print(f"Voltage on switch 2 at event: {v2_event:.4f} V")
print(f"First event for equal resistances: {v_equal:.4f} V")
print(f"Settled V2 after switch 1 is on: {v2_after:.4f} V")
print(f"Steady current then: {v2_after/R2*1e9:.1f} nA")
print(f"Time for V2 to reach threshold: {t_charge*1e12:.1f} ps")
print(f"Time V2 stays above if 1 recovers after full charging: {t_above*1e9:.1f} ns")
print(f"Capacitance across each switch: {C1*1e15:.1f} fF")
print(f"Middle-node time constant: {tau*1e9:.1f} ns")
for ramp, value in ramp_results.items():
    print(f"First event at ramp {ramp:.0e} V/s: {value:.4f} V")
print(f"Slow-ramp estimate at 1e6 V/s: {slow_estimate:.4f} V")
print(f"Temperature: {T0:.0f} K")
print(f"Trap spacing: {TRAP_SPACING*1e9:.0f} nm")
print(f"Nonlinearity voltage V0: {v_scale:.4f} V")
print(f"First event with sinh conduction: {v_sinh:.4f} V")
print(f"Ratio of V/I at that event: {chord_ratio:.3f} (no unit)")
print(f"Threshold scatter: {scatter*100:.0f} percent")
print(f"First event, threshold 1 low: {v_low:.4f} V")
print(f"First event, threshold 1 high: {v_high:.4f} V")
print(f"Activation energy: {activation_eV:.2f} eV")
print(f"Thermal resistance: {thermal_resistance:.0e} K/W")
print(f"Self-heating of switch 1: {rise1:.3f} K")
print(f"Self-heating of switch 2: {rise2:.3f} K")
print(f"First event with self-heating: {v_heated:.4f} V")
print("verified")
```

Printed output:

```
Threshold of each switch: 1.00 V
Off-resistance, switch 1: 100 Mohm
Off-resistance, switch 2: 50 Mohm
On-resistance: 10 kohm
Film thickness: 20 nm
Field at threshold: 0.50 MV/cm
Threshold current, switch 1: 10.0 nA
Threshold current, switch 2: 20.0 nA
First event, source voltage: 1.5000 V
Voltage on switch 1 at event: 1.0000 V
Voltage on switch 2 at event: 0.5000 V
First event for equal resistances: 2.0000 V
Settled V2 after switch 1 is on: 1.4997 V
Steady current then: 30.0 nA
Time for V2 to reach threshold: 13.9 ps
Time V2 stays above if 1 recovers after full charging: 46.2 ns
Capacitance across each switch: 1.0 fF
Middle-node time constant: 66.7 ns
First event at ramp 1e+06 V/s: 1.5167 V
First event at ramp 1e+07 V/s: 1.6527 V
First event at ramp 1e+08 V/s: 1.9164 V
First event at ramp 1e+10 V/s: 1.9990 V
Slow-ramp estimate at 1e6 V/s: 1.5167 V
Temperature: 300 K
Trap spacing: 5 nm
Nonlinearity voltage V0: 0.2068 V
First event with sinh conduction: 1.8567 V
Ratio of V/I at that event: 1.167 (no unit)
Threshold scatter: 5 percent
First event, threshold 1 low: 1.4250 V
First event, threshold 1 high: 1.5750 V
Activation energy: 0.30 eV
Thermal resistance: 1e+07 K/W
Self-heating of switch 1: 0.100 K
Self-heating of switch 2: 0.050 K
First event with self-heating: 1.5010 V
verified
```
